## Truncated dielectric inversion: five grid points on a metal line

**Question.** A wiring-metal line is modelled as jellium with 128 monovalent atoms in a periodic cell $w\times w\times L$, where $w=$ 0.5 nm. The assumed electron density is $n_0=$ 80 nm$^{-3}$. The preconditioner $P$ inverts the dielectric matrix for $|\mathbf G|<G_c$ and is the identity above. Find the condition number $\kappa$ of $P\varepsilon$ and the rank $r$ of the correction $P-1$, first on five grid points, then in general.

**Conventions.** SI units are used. Near self-consistency the density residual is $\rho_{\rm out}-\rho_{\rm in}=-\varepsilon(\rho_{\rm in}-\rho_*)$, with $\varepsilon=1-\chi_0v$. Here $v(G)=e^2/(\varepsilon_0G^2)$ for $G\neq0$, and $v(0)=0$ because of the neutralising background. The response is Thomas–Fermi, spin-unpolarised, at zero temperature and without exchange-correlation.

### (a) Dielectric function [3 marks]

With $k_F=(3\pi^2n_0)^{1/3}$ and $E_F=\hbar^2k_F^2/2m_e$, the density of states per volume is $D=3n_0/(2E_F)$, and $\chi_0=-D$. Hence

$$\varepsilon(G)=1+\frac{k_{TF}^2}{G^2}\quad(G\ne0),\qquad k_{TF}^2=\frac{e^2D}{\varepsilon_0}=\frac{4k_F}{\pi a_0},\qquad \varepsilon(0)=1.$$

The model has $k_{TF}=$ 17.9 nm$^{-1}$. Its volume $\Omega=$ 1.60 nm$^3$ gives $L=\Omega/w^2=$ 6.40 nm.

### (b) Five-point model [7 marks]

Take densities uniform across the section, on the points $x_j=jL/5$, $j=0,\dots,4$. The modes are $G=ng$ with $g=2\pi/L$ and $n=0,\pm1,\pm2$. Let $q=k_{TF}^2/g^2$ and $\theta=2\pi(j-l)/5$. Summing over the plane waves gives

$$\varepsilon_{jl}=\delta_{jl}+\frac{2q}{5}\left[\cos\theta+\tfrac14\cos2\theta\right].$$

The eigenvalues are $1$, $1+q$ (twice) and $1+q/4$ (twice).

Set $G_c=2g$. The modes $n=\pm1$ are inverted; $n=0$ already has eigenvalue 1 and adds nothing to the rank. Replacing $1$ by $1/(1+q)$ on $n=\pm1$ gives

$$P_{jl}=\delta_{jl}-\frac{2}{5}\,\frac{q}{1+q}\cos\theta,\qquad (P\varepsilon)_{jl}=\delta_{jl}+\frac{q}{10}\cos2\theta .$$

$P\varepsilon$ is symmetric, with eigenvalues $1$ (three times) and $1+q/4$ (twice). Its condition number is the ratio of the largest to the smallest:

$$\boxed{\kappa=1+\frac q4=1+\frac{k_{TF}^2}{G_c^2},\qquad r=2}$$

Numerically, $\kappa$ falls from $1+q=$ 334 for $\varepsilon$ to 84.2 for $P\varepsilon$.

### (c) General condition number [3 marks]

In any jellium cell, $P\varepsilon$ has eigenvalue 1 for $|\mathbf G|<G_c$ and $1+k_{TF}^2/G^2$ above. The latter decreases with $G$, so the shortest untouched vector sets the maximum. Therefore

$$\kappa\le1+\frac{k_{TF}^2}{G_c^2},$$

with equality when a reciprocal vector has length $G_c$, as in (b). Since $2g<2\pi/w$, vectors with a transverse component are longer than $2g$, and the full line has the same $\kappa$ at rank 2 as the five-point model.

### (d) Rank for a target $\kappa$ [5 marks]

The target requires $G_c=k_{TF}/\sqrt{\kappa-1}$.

**Bulk cell.** Each reciprocal vector occupies $(2\pi)^3/\Omega$. To leading order for a large cell, the sphere of radius $G_c$ contains

$$r_{\rm bulk}=\frac{\Omega}{(2\pi)^3}\,\frac{4\pi G_c^3}{3}=\frac{\Omega k_{TF}^3}{6\pi^2(\kappa-1)^{3/2}} .$$

**Thin cell, $G_c\le2\pi/w$.** The vectors to invert are $\pm g,\pm2g,\dots$ below $G_c$. With $x=LG_c/2\pi$,

$$r=2(\lceil x\rceil-1),\qquad r_{\rm thin}=2x=\frac{Lk_{TF}}{\pi\sqrt{\kappa-1}},\qquad 0<r_{\rm thin}-r\le2 .$$

The five-point model has $x=2$: the estimate is 4, the rank is 2, and the difference takes its largest value. The relative difference vanishes as $x\to\infty$.

For a target $\kappa=$ 5, $G_c=$ 8.95 nm$^{-1}$:

| Cell | Estimate | Counted rank |
|---|---|---|
| line, length $L$ | 18.2 | 18 |
| cube, same volume | 19.4 | 18 |
| cube of edge $L$ | 3180 | not counted |

In the cube of equal volume, the inverted vectors are the first two shells, with 6 and 12 members. The line reaches $\kappa=$ 4.33, within the target; inverting one pair fewer would give 5.11, above it.

The ratio of the estimates at equal volume is $r_{\rm bulk}/r_{\rm thin}=w^2G_c^2/6\pi=$ 1.06, and the counted ranks are equal. The saving of the thin shape appears at equal length $L$, where the ratio is $(LG_c)^2/6\pi=$ 174.

### (e) Inversion cost [2 marks]

In plane waves the jellium block is diagonal and needs $r$ reciprocals. Treated as a dense $r\times r$ matrix with nonzero pivots, it takes $r$ Gauss–Jordan steps. Each step uses $1+2(r-1)+(r-1)^2=r^2$ multiplications or divisions, so the total is $r^3$, here 5832 for the line. At fixed $\kappa$, $k_{TF}$ and $w$, the leading cost grows as $L^3$ for the line and as $\Omega^3$ for the bulk cell.